Exponential and Gaussian interface roughness: inverse-cube tail against Gaussian cutoff

## First half: the spectra by direct integration

**Definitions and conventions**

An interface lies on average in the plane z = 0. Its height above the point r = (x, y) is h(r), a random function with zero mean. The roughness is assumed statistically homogeneous and isotropic: the average product of two heights depends only on the distance r between the two points. This average is the autocorrelation,

C(r) = ⟨h(r′ + r) h(r′)⟩,  C(0) = Δ².   (1)

Here Δ is the rms height and the angle brackets denote an average over interfaces prepared in the same way. Two forms of C are compared:

exponential: C(r) = Δ² exp(−r/Λ),
Gaussian: C(r) = Δ² exp(−r²/Λ²).   (2)

With this choice both correlations have fallen to Δ²/e at r = Λ, which is called the correlation length.

For a piece of interface of area A, let h_q = ∫ d²r h(r) exp(−iq·r), where q is a wavevector in the plane. Its mean square is

⟨|h_q|²⟩ = ∫ d²r₁ ∫ d²r₂ C(|r₁ − r₂|) exp[−iq·(r₁ − r₂)].

If the piece is much wider than Λ, the integral over r₁ − r₂ takes the same value for nearly every r₂, apart from a strip of width about Λ along the edge. The remaining integral over r₂ gives A. The power spectrum is therefore

S(q) = lim ⟨|h_q|²⟩/A = ∫ d²r C(r) exp(−iq·r).   (3)

It is non-negative, has the dimension length⁴, and depends only on q = |q|. The inverse transform carries the factor 1/(2π)². At r = 0 it gives the normalization

∫ d²q S(q)/(2π)² = (1/2π) ∫₀^∞ q S(q) dq = Δ².   (4)

**First derivation, exponential correlation**

Write a = 1/Λ and use polar coordinates, with φ the angle between r and q. Then q·r = qr cos φ and

S_E(q)/Δ² = ∫₀^{2π} dφ ∫₀^∞ r exp[−(a + iq cos φ) r] dr.

The radial integral is done first. For a complex number b with positive real part, integration by parts gives ∫₀^∞ r exp(−br) dr = (1/b) ∫₀^∞ exp(−br) dr = 1/b². Here b = a + iq cos φ has real part a > 0, so

S_E(q)/Δ² = ∫₀^{2π} dφ/(a + iq cos φ)².

The square in the denominator can be produced by a derivative with respect to a. Define

I(a) = ∫₀^{2π} dφ/(a + iq cos φ).

The integrand is smooth in a for a > 0, so the derivative may be taken under the integral, and

S_E(q)/Δ² = −dI/da.

To find I, note that φ → φ + π changes the sign of cos φ and leaves an integral over a full turn unchanged. The integrand may be replaced by the mean of its two versions:

½ [1/(a + iq cos φ) + 1/(a − iq cos φ)] = a/(a² + q² cos²φ).

The imaginary part has cancelled. The result has the same integral over each quarter turn, so

I = 4 ∫₀^{π/2} a dφ/(a² + q² cos²φ).

Substitute t = tan φ. Then cos²φ = 1/(1 + t²) and dφ = dt/(1 + t²). The factor 1 + t² cancels between the measure and the denominator:

I = 4a ∫₀^∞ dt/[a²(1 + t²) + q²] = 4a ∫₀^∞ dt/(a²t² + κ²),

where κ = √(a² + q²). With t = κu/a the integral becomes [1/(aκ)] ∫₀^∞ du/(1 + u²) = π/(2aκ). Hence

I = 2π/κ.

Since dκ/da = a/κ, the derivative is dI/da = −(2π/κ²)(a/κ) = −2πa/κ³. Therefore

S_E(q) = 2πaΔ²/κ³.

Inserting a = 1/Λ and κ³ = (1 + q²Λ²)^{3/2}/Λ³ gives

S_E(q) = 2πΔ²Λ²/(1 + q²Λ²)^{3/2}.   (5)

**First derivation, Gaussian correlation**

Because r² = x² + y², the Gaussian correlation is a product of a function of x and a function of y, and so is its transform. For a wavevector component p, complete the square in the exponent:

x²/Λ² + ipx = (x + ipΛ²/2)²/Λ² + p²Λ²/4.

The square contributes −p²Λ²/4, which the last term removes. The integration line can be moved from real x to real x + ipΛ²/2, because the integrand has no singularities and vanishes at both distant ends of the strip between the lines. Thus

∫ exp(−x²/Λ² − ipx) dx = exp(−p²Λ²/4) ∫ exp(−u²/Λ²) du = √π Λ exp(−p²Λ²/4).

The last integral is √π Λ because its square is 2π ∫₀^∞ r exp(−r²/Λ²) dr = πΛ². Multiplying the factors for p = q_x and p = q_y gives

S_G(q) = πΔ²Λ² exp(−q²Λ²/4).   (6)

**The two tails**

For q > 0, take q³Λ³ out of the denominator of (5):

S_E(q) = [2πΔ²/(Λq³)] (1 + u)^{−3/2},  u = 1/(q²Λ²).

The function (1 + u)^{−3/2} decreases from 1 and is convex, so it lies above its tangent at u = 0, which is 1 − 3u/2. This gives bounds on both sides:

1 − 3/(2q²Λ²) < S_E(q) Λq³/(2πΔ²) < 1.   (7)

For qΛ ≫ 1 the spectrum approaches the inverse-cube law

S_E(q) → 2πΔ²/(Λq³).   (8)

At qΛ = 5 the ratio in (7) is 0.943, and at qΛ = 10 it is 0.985. The leading term (8) contains the roughness parameters in the single combination Δ²/Λ, so a measurement that resolves only the inverse-cube law cannot separate height from correlation length.

The Gaussian spectrum behaves differently. For any power N, the product q^N exp(−q²Λ²/4) tends to zero as q grows, so S_G falls faster than every inverse power. At qΛ = 10, in units of Δ²Λ², S_E is 6.2×10⁻³ and S_G is 4.4×10⁻¹¹. Their ratio is 1.4×10⁸.

**Where the exponential spectrum is larger**

The tail does not settle which spectrum is larger at a given moderate wavevector. Let x = qΛ, with the same Δ and Λ in both spectra. From (5) and (6),

ln(S_E/S_G) = ln 2 − (3/2) ln(1 + x²) + x²/4.   (9)

At x = 0 this is ln 2, so the exponential correlation has twice the long-wavelength power. The derivative of (9) is x/2 − 3x/(1 + x²), which is negative for 0 < x < √5 and positive for x > √5. At x = √5 the logarithm equals ln 2 − (3/2) ln 6 + 5/4 ≈ −0.74. The curve therefore crosses zero once on the way down and once on the way up. Solving (9) numerically places the crossings at

qΛ = 0.905 and qΛ = 3.620.

Between them the exponential spectrum is the smaller one.

The factor of two at q = 0 comes from using the same Λ in the two forms. It disappears if the decay length of the exponential correlation is Λ/√2, that is, if C = Δ² exp(−√2 r/Λ). Replacing Λ by Λ/√2 in (5) gives

S_E′(q) = πΔ²Λ²/(1 + q²Λ²/2)^{3/2}.   (10)

Now ln(S_E′/S_G) = −(3/2) ln(1 + x²/2) + x²/4 starts at zero. Its derivative is x/2 − (3x/2)/(1 + x²/2), negative for 0 < x < 2 and positive beyond. There is one crossing at positive x, found numerically at x = 3.380. The exponential spectrum (10) lies below the Gaussian one up to that point and above it afterwards. The inverse-cube form survives the change of convention, with coefficient 2√2 πΔ²/Λ.

**Variance and slope carried by the tail**

The part of the variance that lies above a wavevector Q follows from (4):

exponential: Δ²Λ² ∫_Q^∞ q dq/(1 + q²Λ²)^{3/2} = Δ²/√(1 + Q²Λ²),
Gaussian: ½Δ²Λ² ∫_Q^∞ q exp(−q²Λ²/4) dq = Δ² exp(−Q²Λ²/4).   (11)

Both equal Δ² at Q = 0, as normalization requires.

The mean-square slope has an additional factor q², because a gradient multiplies h_q by iq. Including wavevectors up to Q, and writing X = QΛ and w = 1 + x², so that x³ dx = ½(w − 1) dw, the exponential case is

⟨|∇h|²⟩ = (Δ²/Λ²) ∫₀^X x³ dx/(1 + x²)^{3/2}
= (Δ²/2Λ²) ∫₁^{1+X²} (w^{−1/2} − w^{−3/2}) dw
= (Δ²/Λ²) [√(1 + X²) + 1/√(1 + X²) − 2].   (12)

For large X this grows as Δ²Q/Λ. An interface with exponential correlation at all distances thus has no finite rms slope, and a physical lower limit of length must supply one. For the Gaussian case put v = q²Λ²/4, so that q³ dq = 8v dv/Λ⁴. Then

⟨|∇h|²⟩ = ½Δ²Λ² (8/Λ⁴) ∫₀^∞ v exp(−v) dv = 4Δ²/Λ²,   (13)

which is finite without a cutoff.

**How the spectrum enters channel scattering**

Consider electrons held against the interface by a uniform field F, in the lowest subband of the resulting well. The insulator is treated as a hard wall. Moving the wall uniformly by h towards the semiconductor moves the whole bound state by h in a potential energy eFz, so the subband energy rises by eFh. For small and gentle roughness the same shift is used at each point: U(r) = eF h(r).

The plane-wave states exp(ik·r)/√A have the matrix element eF h_q/A, with q = k′ − k. By (3), its mean square is (eF)² S(q)/A. First-order scattering theory, the golden rule, then gives the momentum relaxation rate

1/τ = (2π/ħ) Σ_k′ [(eF)² S(q)/A] (1 − cos θ) δ(E − E′).

Here θ is the scattering angle, and 1 − cos θ is the fraction of forward momentum lost in one collision. Spin and valley are conserved. Replace the sum by A ∫ k′ dk′ dθ/(2π)². For an isotropic mass m, E′ = ħ²k′²/2m and k′ dk′ = m dE′/ħ². The delta function removes the energy integral, leaving

1/τ = [m(eF)²/ħ³] (1/2π) ∫₀^{2π} S(q)(1 − cos θ) dθ.   (14)

Energy conservation makes k′ = k, so q² = 2k²(1 − cos θ), or q = 2k sin(θ/2). The largest wavevector that can act on an electron is 2k. The inverse-cube tail matters for scattering within the subband when 2kΛ is large, and not otherwise.

## Second half: the spectra from differential equations, and a silicon channel

**Symbols and results carried over**

C(r) is the height autocorrelation, Δ the rms height, Λ the correlation length, a = 1/Λ and κ = √(a² + q²). The spectrum S(q) is the plane Fourier transform of C, with no prefactor. Direct integration gave

S_E = 2πΔ²Λ²/(1 + q²Λ²)^{3/2} for C = Δ² exp(−r/Λ),
S_G = πΔ²Λ² exp(−q²Λ²/4) for C = Δ² exp(−r²/Λ²),

with S_E → 2πΔ²/(Λq³) at large qΛ. At equal Λ, S_E is smaller than S_G for 0.905 < qΛ < 3.620. Electrons of wavevector k and mass m in a field F have a relaxation rate 1/τ equal to m(eF)²/ħ³ times the angular mean of S(q)(1 − cos θ), with q = 2k sin(θ/2).

**Second derivation, exponential correlation**

This route does no angular integral. It begins in three dimensions, with R = √(r² + z²) and

Y(R) = exp(−aR)/R.

Away from the origin, the Laplacian of a spherically symmetric function is (1/R) d²(RY)/dR². Since RY = exp(−aR), this equals a²Y. Near the origin Y ≈ 1/R, and the flux of its gradient through a small sphere is 4πR² × (−1/R²) = −4π. The origin therefore acts as a point source:

∇²Y − a²Y = −4πδ(x)δ(y)δ(z).   (15)

Transform this equation in x and y, leaving z alone. Let y_q(z) = ∫ d²r Y exp(−iq·r). The in-plane part of the Laplacian becomes −q², and δ(x)δ(y) becomes 1, so

d²y_q/dz² − κ² y_q = −4πδ(z).

The solution that decays on both sides is B exp(−κ|z|). Its slope changes from +κB to −κB at z = 0. Integrating the equation across z = 0 gives −2κB = −4π, hence B = 2π/κ and

y_q(z) = (2π/κ) exp(−κ|z|).   (16)

A derivative with respect to a removes the denominator of Y: −∂Y/∂a = exp(−aR). Applying it to (16) at a fixed height z = s ≥ 0, and using ∂κ/∂a = a/κ, gives

∫ d²r exp[−a√(r² + s²)] exp(−iq·r)
= 2π (a/κ)(s/κ + 1/κ²) exp(−sκ)
= 2πa(1 + sκ) exp(−sκ)/κ³.   (17)

At s = 0 the left side is the transform of exp(−ar), and the right side is 2πa/κ³. Multiplication by Δ² reproduces S_E.

**Second derivation, Gaussian correlation**

The Gaussian correlation satisfies a first-order equation, ∂C/∂x = −(2x/Λ²)C. Transform both sides. On the left, integration by parts gives iq_x S. On the right, multiplication by x becomes i∂/∂q_x, because ∂S/∂q_x = −i ∫ d²r x C exp(−iq·r). Therefore

iq_x S = −(2i/Λ²) ∂S/∂q_x,  or  ∂S/∂q_x = −(Λ²/2) q_x S,

with the same equation for q_y. The solution is S(0) exp(−q²Λ²/4). The constant is the area under C, S(0) = 2πΔ² ∫₀^∞ r exp(−r²/Λ²) dr = πΔ²Λ², and S_G is recovered.

**The cusp as the source of the tail**

Near r = 0 the exponential correlation is Δ²(1 − r/Λ + …). As a function of x and y this has a conical point, whereas the Gaussian correlation begins with r² and is smooth. The connection with the tail can be shown for a wider class of correlations.

Suppose C(r) = C(0) − cr + O(r²) near the origin, with c > 0, that the expansion continues in powers of r, and that C is smooth elsewhere and decays rapidly with its derivatives. Choose any length ℓ and write

C(r) = cℓ exp(−r/ℓ) + D(r).

The first term has slope −c at the origin, so D has no linear term there. Its Laplacian is finite at the origin, and the gradient of that Laplacian is bounded and integrable. In Fourier space these three derivatives multiply the transform of D by a factor of magnitude q³. The transform of an integrable function tends to zero at large q, so the transform of D falls faster than q⁻³. What remains is the tail of the first term, 2π(cℓ)/(ℓq³):

S(q) → 2πc/q³.   (18)

The arbitrary length ℓ has cancelled. For the exponential correlation c = Δ²/Λ, in agreement with the earlier result. A different cusped correlation, Δ² exp(−r/Λ − r²/Λ²), has the same c. Numerical integration gave its spectrum as 1.035 times the common tail at qΛ = 15 and 1.008 times at qΛ = 30.

Equation (17) shows what happens when the cusp is rounded. The correlation

C_s(r) = Δ² exp{−[√(r² + s²) − s]/Λ}

is parabolic for r ≪ s. Its spectrum is that of the exponential correlation multiplied by

S_s/S_E = (1 + sκ) exp[−s(κ − a)].   (19)

For s = 0.2Λ this factor is 0.49 at qΛ = 10 and 0.021 at qΛ = 30. The inverse-cube law holds in a window, 1/Λ ≪ q ≪ 1/s, which exists when s ≪ Λ; the value s = 0.2Λ is too large for a clear one. Beyond the window the fall is exponential in q, slower than the Gaussian one. A smooth correlation therefore need not have a Gaussian cutoff; that form belongs to the Gaussian correlation.

**A surface that has the exponential correlation**

Abrupt steps can produce the cusp. Let the height be +Δ or −Δ, with a random overall sign, and let it change sign across each of a set of random straight lines. A line is specified by the direction φ of its normal, between 0 and π, and by its signed offset from the origin. The lines are independent, with density 1/(4Λ) per unit offset and unit angle.

A segment of length r has a projection r|cos φ′| on a normal at angle φ′ to it. The mean number of lines crossing it is

ν = (1/4Λ) ∫₀^π r|cos φ′| dφ′ = r/(2Λ).

The number N of crossings has a Poisson distribution, and the heights at the ends have the product Δ²(−1)^N. Hence

C(r) = Δ² exp(−ν) Σ_N (−ν)^N/N! = Δ² exp(−2ν) = Δ² exp(−r/Λ).

The linear term appears because the probability that a short segment meets a step is proportional to its length. In 400 simulated surfaces of side 16Λ, the spectrum found from |h_q|² was 1.03 times S_E, both for qΛ between 3 and 5 and for qΛ between 7 and 9. Sampling scatter, the finite window and the finite grid were expected to cause errors of a few per cent.

**What each derivation assumes**

Both derivations assume a homogeneous, isotropic interface much wider than Λ, and both take the stated C(r) to hold at every distance. They differ in what else they use.

Direct integration needs a correlation whose radial and angular integrals can be done. For the exponential it uses a > 0 for convergence, and for the Gaussian the separation into x and y. It assumes nothing about differential equations or point sources, but it gives the tail as a property of the finished formula, without isolating its cause.

The second route needs the correlation to be tied to a solvable equation. The exponential is a derivative of the field of a screened point source, and the Gaussian obeys a first-order equation. The route also assumes decay at infinity, which selects the solution. In return it gives the rounded family (17) at no extra cost. The cusp argument assumes less about C as a whole, since it uses the linear term at the origin together with smoothness and decay elsewhere. Its result is correspondingly weaker: the leading tail, and nothing about the spectrum at qΛ near 1.

**Electrons in a silicon channel**

Take a (100) silicon channel under an SiO₂ interlayer and a high-k film, with Δ = 0.3 nm, Λ = 1.5 nm, an electron density n = 10¹³ cm⁻² and a depletion density of 3×10¹² cm⁻². The field is the mean over the electron layer. It includes all the depletion charge and half the electron charge, 8×10¹² cm⁻² in total, and with a silicon permittivity of 11.7 it is F = 1.24 MV/cm.

The lowest subband has two valleys and two spins, so n = 4πk_F²/(2π)² and k_F = √(πn). Since n = 0.1 nm⁻²,

k_F = √0.314 = 0.560 nm⁻¹,  2k_F = 1.121 nm⁻¹,  2k_FΛ = 1.68.

The spectra at this largest wavevector are

S_E = 1.272/(1 + 2.83)^{3/2} = 0.170 nm⁴,
S_G = 0.636 exp(−0.707) = 0.314 nm⁴.

The exponential spectrum is about half the Gaussian one here, because 1.68 lies between the two crossings. With mass 0.19 m₀ and μ = eτ/m, the mobilities limited by roughness alone, in cm²/Vs, are:

- unscreened, 0 K: exponential 593, Gaussian 419;
- screened, 0 K: exponential 2596, Gaussian 1641;
- unscreened, 300 K: exponential 852, Gaussian 544.

Δ, Λ, F and n are held fixed throughout. With decay length Λ/√2, which equalizes S(0), the exponential values become 689, 2830 and 917. The larger mobility for exponential roughness is thus not a product of the length convention in this example.

The screened values divide S by ε(q)². A potential U changes the local density by −gU, where g is the density of states per area. If v is the Coulomb energy averaged over the layer thickness, including the image charge in the oxide, then U = U₀ − gvU and ε = 1 + gv. This local response is used up to 2k_F as an estimate. With the wavefunction of the uniform-field well and a thick SiO₂ layer, it gives ε = 1.72 at 2k_F and more at smaller q. The screened mobilities are sensitive to both choices at the level of several per cent. A self-consistent wavefunction lowers ε at 2k_F to 1.68 and the mobilities 2596 and 1641 to about 2470 and 1560. A high-k film of permittivity 22 lowers them by 2 to 3% behind a 1 nm interlayer and by 5 to 6% behind a 0.5 nm one.

The 300 K values average τ over energy with weight E(−∂f/∂E), where f is the Fermi function. One factor of E comes from the squared velocity in the current. The Fermi energy is 0.063 eV and kT is 0.026 eV, so the correction is not small.

For 2k_F to reach the upper crossing, q = 2.41 nm⁻¹, the density would have to be 4.6×10¹³ cm⁻². The field in the SiO₂ would then be 23 MV/cm, above a rough breakdown range of 10 to 15 MV/cm. At the original density, an electron able to backscatter with this q has an energy of 0.29 eV, where the occupation at 300 K is 1.3×10⁻⁴. In this example the tail has little influence on low-field mobility within the subband; the middle of the spectrum decides it.

**The model beside a real gate stack**

The chosen roughness and density are roughly typical, and the oxide field of 6.0 MV/cm is high but below the breakdown range just quoted. Measured room-temperature mobilities in such channels are typically lower than these roughness-only values. The assumption most plainly broken is that roughness acts alone. For a deformation potential of 12 eV, an acoustic-phonon estimate gives 1288 cm²/Vs in the uniform-field well (about 1330 to 1370 in a self-consistent one); adding its inverse mobility to that of unscreened exponential roughness lowers 852 to about 510 cm²/Vs. This sum is approximate, because the roughness rate depends on energy and the rates should be added before the thermal average is taken; doing so gives about 490 cm²/Vs. Intervalley phonons, charged centres and remote phonons of the high-k film are left out and would add further scattering. Screening acts the other way, by a factor of 4.4 for the exponential case at 0 K. These numbers compare spectra and do not predict a device mobility.

In a well with this uniform field, other subbands at 300 K would hold about 1% and 9% of the population of the lowest one, in the same and in the other valleys respectively. These figures are too low for a real channel, where the field weakens with depth and the upper levels come down. A self-consistent well with the same total electron density gives about 4% and 19% when exchange and correlation are neglected, and somewhat less when they are included. Roughly 15 to 20% of the electrons then lie outside the lowest subband. Those in the lowest subband lie closer to the interface than the average electron and feel a mean field several per cent stronger than F, which raises their roughness scattering. With the stronger field and the smaller population, the unscreened mobilities of the lowest subband fall from 852 and 544 to about 670 and 440 without exchange and correlation, and to roughly 720 and 470 with them. The order of the two spectra is unchanged. The single-subband mobilities at 300 K are therefore estimates, too high by some 15 to 30%.

The continuum description also ends at the atomic spacing. For a spacing of 0.38 nm, the cutoff π/(0.38 nm) = 8.27 nm⁻¹ corresponds to QΛ = 12.4. By (11), 8% of the exponential variance lies above it, and a negligible part of the Gaussian variance. By (12) and (13), the rms slope is 0.65 for the exponential case up to this cutoff and 0.40 for the Gaussian case. Neither is very small compared with 1, so the assumption of gentle roughness behind U = eFh is strained in both cases, and more so for the exponential one. The numerical output following this text lists the remaining inputs and intermediate values.

Computed values

```
rms height 0.3 nm, correlation length 1.5 nm
sheet density 1.0e+13, depletion 3.0e+12 cm^-2
masses 0.19, 0.916 m0; permittivities 11.7, 3.9
temperature 300 K, atomic spacing 0.38 nm
-- dimensionless checks (lengths in correlation lengths)
qL=1: S_exp 2.2214e+00, S_gauss 2.4467e+00
  S_exp/tail 0.3536, S_exp/S_gauss 9.079e-01
qL=5: S_exp 4.7394e-02, S_gauss 6.0647e-03
  S_exp/tail 0.9429, S_exp/S_gauss 7.815e+00
qL=10: S_exp 6.1901e-03, S_gauss 4.3630e-11
  S_exp/tail 0.9852, S_exp/S_gauss 1.419e+08
crossings at equal L: qL = 0.905 and 3.620
crossing at equal S(0): qL = 3.380
other cusped C, S/tail: 1.0349 (qL=15), 1.0084 (30)
cusp rounded over 0.2 L, S/S_exp: 0.493 (qL=10), 0.0211 (30)
stepped surfaces (400), S/S_exp: 1.025 (qL 3-5), 1.028 (7-9)
-- silicon channel
mean channel field 1.237 MV/cm
oxide field 6.03 MV/cm
Fermi wavevector 0.5605 nm^-1, 2kF 1.1210 nm^-1
2kF times correlation length 1.681
Fermi energy 0.0630 eV, kT 0.0259 eV
exponential: S(0) 1.2723, S(2kF) 0.1699 nm^4
Gaussian: S(0) 0.6362, S(2kF) 0.3138 nm^4
exp, equal S(0): S(0) 0.6362, S(2kF) 0.1696 nm^4
log slopes at 2kF: exponential -2.216, Gaussian -1.414
roughness mobility, cm2/Vs: bare 0 K | screened 0 K | bare 300 K
exponential: 593 | 2596 | 852
Gaussian: 419 | 1641 | 544
exp, equal S(0): 689 | 2830 | 917
-- reach of the tail (upper crossing at equal L)
wavevector 2.414 nm^-1, density 4.64e+13 cm^-2
oxide field at that density 22.9 MV/cm
electron energy for backscattering there 0.292 eV
occupation at that energy, 300 K: 1.3e-04
-- neglected effects
dielectric function at 2kF 1.718
subband gaps: same valleys 0.151 eV, other valleys 0.139 eV
occupation relative to lowest: 1.2 %, 8.6 %
phonon inputs: 12.0 eV, 2330.0 kg/m3, 9000.0 m/s
acoustic-phonon mobility 1288 cm2/Vs
atomic cutoff 8.27 nm^-1, times L 12.40
exponential variance above cutoff 8.0 %
Gaussian variance above cutoff 2.0e-15 %
rms slope: exponential 0.649 (to cutoff), Gaussian 0.400
```
